**29Si hyperfine satellites of a defect on one silicon atom**

For an electron localised on one silicon atom, each satellite has the area ratio r = (p/2)/(1 − p) to the central line, where p is the fraction of silicon nuclei that are 29Si. With p = 4.70 %, the output gives r = 2.466 %, and 2.35 % for each satellite's share of the whole spectrum. The program asserts the one-site, two-site and neighbour-group results by enumerating isotopes and nuclear orientations. It also diagonalizes the electron–nuclear spin Hamiltonian for three cases and asserts that the satellite areas agree with r within 1 % of its value; the largest printed deviation is 0.0074 %. A synthetic derivative spectrum is integrated twice to test the area ratio, and its peak heights are tested against r/k², where k is the satellite width divided by the central width. For k = 2 the height ratio is 0.616 %, although the area ratio remains 2.466 %. Microwave saturation and anisotropy of the electron g factor are not modelled.

## Numerical verification

```python
"""
Result under test: an electron spin localised on ONE silicon atom gives two
29Si hyperfine satellites, each with area ratio r = (p/2)/(1-p) to the
central line.
  p      fraction of silicon nuclei that are 29Si (nuclear spin 1/2)
  area   integrated absorption (double integral of the derivative signal)
  A      hyperfine splitting, expressed as a magnetic field in mT
Independent roads: enumeration of isotopes and nuclear orientations,
diagonalization of the spin Hamiltonian, and integration of a spectrum.
"""
from itertools import product
import numpy as np
from scipy.constants import h, k as k_boltzmann, physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

mu_bohr = physical_constants["Bohr magneton"][0]
mu_nuclear = physical_constants["nuclear magneton"][0]

# Inputs: rough typical values for a Pb centre at the (111)Si/SiO2 interface
p = 0.047
g_electron = 2.00
g_nuclear = -1.11            # 29Si, rounded
frequency = 9.5e9            # Hz
temperature = 300.0          # K
A_parallel, A_perpendicular = 15.0, 9.0   # mT
A_neighbour, n_neighbours = 1.5, 3        # mT, number of sites
A_oxide = 42.0               # mT, rough E-prime centre value
width_centre, width_satellite = 0.2, 0.4  # mT, peak to peak
density, area_sample = 5e12, 1.0          # cm^-2, cm^2

gamma = g_electron * mu_bohr / h          # Hz per tesla
B_centre = 1e3 * frequency / gamma        # mT
ratio = (p / 2) / (1 - p)


def enumerate_lines(couplings):
    """First-order line offsets (mT) and weights from every configuration."""
    nuclear_states = [(0.0, 1 - p), (0.5, p / 2), (-0.5, p / 2)]
    offsets, weights = [], []
    for configuration in product(nuclear_states, repeat=len(couplings)):
        offsets.append(-sum(a * s[0] for a, s in zip(couplings, configuration)))
        weights.append(np.prod([s[1] for s in configuration]))
    return np.array(offsets), np.array(weights)


def weight_near(lines, position, half_window):
    offsets, weights = lines
    return weights[np.abs(offsets - position) < half_window].sum()


# One site
one_site = enumerate_lines([A_parallel])
centre_one = weight_near(one_site, 0, 0.1)
for side in (-1, 1):
    satellite = weight_near(one_site, side * A_parallel / 2, 0.1)
    assert abs(satellite / centre_one - ratio) < 1e-12

# Electron shared equally by two sites, each with half the coupling
two_sites = enumerate_lines([A_parallel / 2] * 2)
ratio_two = (weight_near(two_sites, A_parallel / 4, 0.1)
             / weight_near(two_sites, 0, 0.1))
assert abs(ratio_two - p * (1 - p) / ((1 - p)**2 + p**2 / 2)) < 1e-12
assert 1.9 < ratio_two / ratio < 2.1

# One main site plus weakly coupled neighbours
with_neighbours = enumerate_lines([A_parallel] + [A_neighbour] * n_neighbours)
group_window = A_parallel / 4
centre_group = weight_near(with_neighbours, 0, group_window)
satellite_group = weight_near(with_neighbours, A_parallel / 2, group_window)
centre_core = weight_near(with_neighbours, 0, 0.1)
ratio_groups = satellite_group / centre_group
ratio_core = satellite_group / centre_core
assert abs(ratio_groups - ratio) < 1e-12
assert ratio_core > 1.1 * ratio

# Electron-nuclear spin operators
half_pauli = [0.5 * np.array(m, dtype=complex) for m in
              ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
S = [np.kron(m, np.eye(2)) for m in half_pauli]
I = [np.kron(np.eye(2), m) for m in half_pauli]


def resonance_lines(a_par, a_perp, angle_deg):
    """Rows (field in mT, area relative to a centre without nuclear spin).

    Static field in the xz plane, microwave field along y, bond along z.
    """
    angle = np.radians(angle_deg)
    direction = (np.sin(angle), 0.0, np.cos(angle))
    zeeman = sum(n * (gamma * s - g_nuclear * mu_nuclear / h * i)
                 for n, s, i in zip(direction, S, I))
    tensor = -1e-3 * gamma * np.array([a_perp, a_perp, a_par])
    hyperfine = sum(a * s @ i for a, s, i in zip(tensor, S, I))

    def mismatch(field, low, high):
        e = np.linalg.eigvalsh(field * zeeman + hyperfine)
        return e[high] - e[low] - frequency

    area_reference = (0.25 * np.tanh(h * frequency / (2 * k_boltzmann * temperature))
                      / gamma)
    rows = []
    for low, high in product((0, 1), (2, 3)):
        field = brentq(mismatch, 0.25, 0.43, args=(low, high), xtol=1e-13)
        e, v = np.linalg.eigh(field * zeeman + hyperfine)
        population = np.exp(-h * e / (k_boltzmann * temperature))
        population /= population.sum()
        moment = abs(v[:, high].conj() @ S[1] @ v[:, low])**2
        slope = (v[:, high].conj() @ zeeman @ v[:, high]
                 - v[:, low].conj() @ zeeman @ v[:, low]).real
        area = moment * (population[low] - population[high]) / slope
        rows.append((1e3 * field, area / area_reference))
    rows.sort(key=lambda row: row[1])
    return sorted(rows[2:]), sum(row[1] for row in rows[:2])


cases = {"Pb, field along bond": (A_parallel, A_perpendicular, 0.0),
         "Pb, field at 45 deg": (A_parallel, A_perpendicular, 45.0),
         "E-prime, isotropic": (A_oxide, A_oxide, 0.0)}
results = {}
for name, parameters in cases.items():
    satellites, forbidden = resonance_lines(*parameters)
    ratios = [p * line[1] / (1 - p) for line in satellites]
    for value in ratios:
        assert abs(value / ratio - 1) < 0.01   # small second-order mixing allowed
    assert forbidden < 0.01
    results[name] = (satellites, ratios, forbidden)

pb_lines = results["Pb, field along bond"][0]
splitting = pb_lines[1][0] - pb_lines[0][0]
assert abs(splitting - A_parallel) < 0.1

# Nuclear level splitting is half the hyperfine frequency
nuclear_imbalance = (h * gamma * 1e-3 * A_parallel / 2
                     / (k_boltzmann * temperature))
assert nuclear_imbalance < 1e-3

# Synthetic derivative spectrum with broader satellites
field_axis = np.linspace(B_centre - 15, B_centre + 15, 30001)


def derivative_line(position, area, width_pp):
    sigma = width_pp / 2
    x = (field_axis - position) / sigma
    return -area * x * np.exp(-x**2 / 2) / (sigma**2 * np.sqrt(2 * np.pi))


spectrum = derivative_line(B_centre, 1 - p, width_centre)
for position, relative_area in pb_lines:
    spectrum += derivative_line(position, p * relative_area, width_satellite)


def measure(position):
    inside = np.abs(field_axis - position) < 3.5
    x, y = field_axis[inside], spectrum[inside]
    absorption = cumulative_trapezoid(y, x, initial=0)
    return trapezoid(absorption, x), y.max() - y.min()


area_mid, height_mid = measure(B_centre)
measured = [measure(line[0]) for line in pb_lines]
area_ratios = [m[0] / area_mid for m in measured]
height_ratios = [m[1] / height_mid for m in measured]
broadening = width_satellite / width_centre
for area_ratio, height_ratio in zip(area_ratios, height_ratios):
    assert abs(area_ratio / ratio - 1) < 0.01
    assert abs(height_ratio / (ratio / broadening**2) - 1) < 0.01

spins = density * area_sample
print("INPUTS (rough typical or chosen values)")
print(f"29Si abundance p: {100*p:.2f} %")
print(f"g factor: {g_electron:.2f}; 29Si nuclear g factor: {g_nuclear:.2f}")
print(f"microwave frequency: {frequency/1e9:.2f} GHz")
print(f"temperature: {temperature:.0f} K")
print(f"Pb splitting along / across bond: {A_parallel:.1f} / {A_perpendicular:.1f} mT")
print(f"neighbour splitting: {A_neighbour:.1f} mT, sites: {n_neighbours}")
print(f"E-prime splitting: {A_oxide:.1f} mT")
print(f"peak-to-peak width, centre / satellite: {width_centre:.1f} / {width_satellite:.1f} mT")
print(f"defect density: {density:.1e} cm^-2, sample area: {area_sample:.1f} cm^2")
print("MAIN RESULT")
print(f"central line, share of all centres: {100*(1-p):.2f} %")
print(f"each satellite, share of all centres: {100*p/2:.2f} %")
print(f"each satellite / central line: {100*ratio:.3f} %")
print(f"both satellites / central line: {200*ratio:.3f} %")
print(f"central line / one satellite: {1/ratio:.1f}")
print(f"two equal sites, each first satellite / centre: {100*ratio_two:.3f} %")
print("WORKED EXAMPLE")
print(f"central field: {B_centre:.2f} mT")
print(f"satellite fields, along bond: {pb_lines[0][0]:.2f} and {pb_lines[1][0]:.2f} mT")
print(f"satellite separation: {splitting:.2f} mT")
print(f"spins in total: {spins:.2e}")
print(f"spins in central line: {spins*(1-p):.3e}")
print(f"spins in each satellite: {spins*p/2:.3e}")
print("DIAGONALIZATION: satellite / centre area, low and high field")
for name, (lines, ratios, forbidden) in results.items():
    print(f"{name}: {100*ratios[0]:.4f} and {100*ratios[1]:.4f} %")
    worst = max(abs(value / ratio - 1) for value in ratios)
    print(f"  largest relative deviation from formula: {100*worst:.4f} %")
    print(f"  forbidden lines / all 29Si-centre area: "
          f"{100*forbidden/(forbidden+sum(l[1] for l in lines)):.4f} %")
print("OTHER NEGLECTED EFFECTS")
print(f"nuclear level splitting / kT: {nuclear_imbalance:.2e}")
print(f"neighbours, whole group / whole group: {100*ratio_groups:.3f} %")
print(f"neighbours, whole satellite / narrow core: {100*ratio_core:.3f} %")
print(f"double-integrated spectrum: {100*area_ratios[0]:.3f} and {100*area_ratios[1]:.3f} %")
print(f"satellite broadening factor: {broadening:.1f}")
print(f"peak-to-peak height ratios: {100*height_ratios[0]:.3f} and {100*height_ratios[1]:.3f} %")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical or chosen values)
29Si abundance p: 4.70 %
g factor: 2.00; 29Si nuclear g factor: -1.11
microwave frequency: 9.50 GHz
temperature: 300 K
Pb splitting along / across bond: 15.0 / 9.0 mT
neighbour splitting: 1.5 mT, sites: 3
E-prime splitting: 42.0 mT
peak-to-peak width, centre / satellite: 0.2 / 0.4 mT
defect density: 5.0e+12 cm^-2, sample area: 1.0 cm^2
MAIN RESULT
central line, share of all centres: 95.30 %
each satellite, share of all centres: 2.35 %
each satellite / central line: 2.466 %
both satellites / central line: 4.932 %
central line / one satellite: 40.6
two equal sites, each first satellite / centre: 4.926 %
WORKED EXAMPLE
central field: 339.38 mT
satellite fields, along bond: 331.82 and 346.82 mT
satellite separation: 15.00 mT
spins in total: 5.00e+12
spins in central line: 4.765e+12
spins in each satellite: 1.175e+11
DIAGONALIZATION: satellite / centre area, low and high field
Pb, field along bond: 2.4659 and 2.4659 %
  largest relative deviation from formula: 0.0000 %
  forbidden lines / all 29Si-centre area: 0.0000 %
Pb, field at 45 deg: 2.4661 and 2.4661 %
  largest relative deviation from formula: 0.0074 %
  forbidden lines / all 29Si-centre area: 0.0005 %
E-prime, isotropic: 2.4659 and 2.4659 %
  largest relative deviation from formula: 0.0004 %
  forbidden lines / all 29Si-centre area: 0.0000 %
OTHER NEGLECTED EFFECTS
nuclear level splitting / kT: 3.36e-05
neighbours, whole group / whole group: 2.466 %
neighbours, whole satellite / narrow core: 2.839 %
double-integrated spectrum: 2.466 and 2.466 %
satellite broadening factor: 2.0
peak-to-peak height ratios: 0.616 and 0.616 %
finished without a failed check
```
